# The Dirac $1s$ moment $\langle r^{-2}\rangle$ and self-adjointness of the point-Coulomb Hamiltonian, part 2

An electron in the field $V=-Z/r$ of a fixed point charge has, in atomic units with $c=1/\alpha$, $H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V$; $\nu=Z/c<1$, and $E$ includes $c^2$. $H_{\min}$ is $H$ on smooth spinors vanishing near $r=0$ and for large $r$. For $\psi=r^{-1}\big(P\,\Omega_{\kappa m},\ iQ\,\Omega_{-\kappa m}\big)$ and $u=(P,Q)$, $H\psi=E\psi$ reads

$$P'=-\frac\kappa rP+\frac{E+c^2-V}{c}\,Q,\qquad Q'=\frac\kappa rQ-\frac{E-c^2-V}{c}\,P. \tag{1}$$

With $V=-Z/r$ this is

$$u'=\Big(\frac Mr+N\Big)u,\quad M=\begin{pmatrix}-\kappa&\nu\\-\nu&\kappa\end{pmatrix},\quad N=\frac1c\begin{pmatrix}0&c^2+E\\c^2-E&0\end{pmatrix}. \tag{2}$$

Here $\gamma=\sqrt{\kappa^2-\nu^2}$ ($|\kappa|=1$ unless a channel is named), $v_\pm=\big(1,(\kappa\pm\gamma)/\nu\big)$; $\gamma=\tfrac12$ at $Z_c=\sqrt3/(2\alpha)$.

Known:

(a) The $1s$ state has $E=\gamma c^2$, density $\mathcal N^2r^{2\gamma}e^{-2Zr}$, $\mathcal N^2=(2Z)^{2\gamma+1}/\Gamma(2\gamma+1)$, $\langle r^{-1}\rangle=Z/\gamma$, hyperfine integral $\int2PQ\,r^{-2}dr=-\nu\langle r^{-2}\rangle$ and, for $\nu<\sqrt3/2$,
$$\langle r^{-2}\rangle=\frac{2Z^2}{\gamma(2\gamma-1)},\qquad \langle p^2\rangle=Z^2+\nu^2\langle r^{-2}\rangle \tag{3}$$
(both $+\infty$ for $\nu\ge\sqrt3/2$).

(b) For any complex $E$, a solution of (1) independent of the regular one is square integrable near $r=0$ iff $\kappa=\pm1$ and $\nu>\sqrt3/2$.

Remark 2: $\langle r^{-2}\rangle=2Z^2\Big(1+\tfrac32\nu^2+\tfrac{17}8\nu^4+\dots\Big)$ for small $\nu$; near $Z_c$,
$$\langle r^{-2}\rangle\simeq\frac{2Z_c^2}{\sqrt3\,\alpha\,(Z_c-Z)}, \tag{4}$$
with next-order factor $1-\tfrac32\Delta/Z_c-\epsilon$, $\Delta=Z_c-Z$, $\epsilon=\gamma-\tfrac12$.

Lemma 1: for $\kappa=-1$, $s=\pm\gamma$, $P=r^se^{-Zr}$, $Q=q_sP$, $q_s=(s-1)/\nu$ solves (1) with $E=sc^2$; $1+q_s^2=2/(1+s)$.

Lemma 2: with $W[u_1,u_2]=P_1Q_2-Q_1P_2$,
$$W'=\frac{E_1-E_2}{c}\,(P_1P_2+Q_1Q_2), \tag{5}$$
$$\frac d{dr}\,\mathrm{Im}(P^*Q)=-\frac{\mathrm{Im}\,E}{c}\,|u|^2. \tag{6}$$

Lemma 3: $u_+=r^\gamma\big(v_++O(r)\big)$ and, for $\gamma<\tfrac12$, $u_-=r^{-\gamma}\big(v_-+O(r)\big)$ solve (1); solutions independent of $u_+$ obey $|u|\ge Cr^{-\gamma}$ on $(0,1]$.

Lemma 4: solutions square integrable on $(1,\infty)$ tend to zero and are unique up to a factor.

Lemma 5 ($|\kappa|=1$): for $E=\pm ic^2$ or $-c^2<E\le\gamma c^2$ a nonzero solution (Tricomi functions) decays exponentially; with $\lambda=\sqrt{c^2+E}\sqrt{c^2-E}/c$, $\eta=\nu E/(c\lambda)$, $\mu=\nu c/\lambda$ and $\gamma<\tfrac12$,
$$\frac BA=(2\lambda)^{-2\gamma}\,\frac{\Gamma(1+2\gamma)\,\Gamma(1-\gamma-\eta)}{\Gamma(1-2\gamma)\,\Gamma(1+\gamma-\eta)}\;\frac{\kappa+\mu+\gamma-\eta}{\gamma+\eta-\kappa-\mu}. \tag{7}$$

Remark 4: $\theta=\mu-\eta$ decreases in $E$; $\theta=1\mp\gamma$ at $E=\pm\gamma c^2$; $\eta\le\gamma$ for $E\le\gamma c^2$.

To prove:

(c) $H_{\min}$ is essentially self-adjoint for $\nu\le\sqrt3/2$, the threshold included. For $\sqrt3/2<\nu<1$ it is not: the equations $H^*_{\min}u=\pm ic^2u$ have four independent solutions each, one per channel $\kappa=\pm1$, $m=\pm\tfrac12$.

(d) For $\sqrt3/2<\nu<1$, write $P=Ar^\gamma+Br^{-\gamma}+o(r^\gamma)$. The self-adjoint extensions within one such channel are the conditions "$B/A$ equals a fixed real number or $\infty$". For $\kappa=-1$ and $B/A=\ell^{2\gamma}$, the lowest level in $(-c^2,c^2)$ falls monotonically from $\gamma c^2$ to $-\gamma c^2$ as the length $\ell$ runs from $0$ to $\infty$. An eigenfunction has finite $\langle r^{-1}\rangle$ only if $B=0$.

## Self-adjointness

**Lemma 6.** Let $T$ be symmetric and densely defined, $\tau>0$, and $\mathcal K_\pm=\ker(T^*\mp i\tau)$. Every $u$ in the domain of $T^*$ is $\varphi+k_++k_-$ with $\varphi$ in the domain of the closure $\bar T$ and $k_\pm\in\mathcal K_\pm$. $T$ is essentially self-adjoint if and only if $\mathcal K_+=\mathcal K_-=0$.

*Proof.* Symmetry removes the cross terms in $\|(\bar T-i\tau)\varphi\|^2=\|\bar T\varphi\|^2+\tau^2\|\varphi\|^2$. If $(\bar T-i\tau)\varphi_n$ converges, then so do $\varphi_n$ and $\bar T\varphi_n$, so the range of $\bar T-i\tau$ is closed. By the definition of the adjoint its orthogonal complement is $\ker(T^*+i\tau)=\mathcal K_-$. Hence $(T^*-i\tau)u=(\bar T-i\tau)\varphi+n$ with $n\in\mathcal K_-$. Put $k_-=n/(-2i\tau)$, so that $(T^*-i\tau)k_-=n$. Then $u-\varphi-k_-\in\mathcal K_+$. If both kernels vanish, $T^*=\bar T$. Conversely, if $T^*=\bar T$ then $T^*$ is symmetric, and $\langle k,T^*k\rangle=\pm i\tau\|k\|^2$ is real only for $k=0$. $\square$

**Lemma 7.** A spinor $u\in L^2$ obeys $H^*_{\min}u=Eu$ if and only if each of its channel components is a square-integrable solution of (1) on $(0,\infty)$.

*Proof.* Test the equation against spinors made of one pair of harmonics and radial functions that are smooth with support inside $(0,\infty)$. This says that the component $u_{\kappa m}$ solves (2) in the weak sense. If $\Phi(r)$ is a smooth invertible matrix of classical solutions, $\Phi^{-1}u_{\kappa m}$ has zero weak derivative and is constant, so the component is a classical solution. Conversely, a classical solution can be integrated by parts against any test spinor without boundary terms, and the harmonics are complete. $\square$

*Proof of (c).* Take $\tau=c^2$ and a square-integrable solution $u$ of (1) at $E=\pm ic^2$. If $\gamma\ge\tfrac12$ in its channel, part (b) forces $u\propto u_+$, so $|P^*Q|\le Cr^{2\gamma}\to0$ at the origin, and $P^*Q\to0$ at infinity by Lemma 4. Integrating (6) over $(0,\infty)$ gives $0=\mp c\|u\|^2$, so $u=0$. For $\nu\le\sqrt3/2$ this covers all channels, and Lemmas 6 and 7 give essential self-adjointness. For $\nu>\sqrt3/2$ it still covers $|\kappa|\ge2$. For $\kappa=\pm1$ the solution of Lemma 5 is nonzero, square integrable at infinity by its decay and at the origin by (b), and unique by Lemma 4. The channels with $|\kappa|=1$ have $j=\tfrac12$ and two values of $m$, which makes four. $\square$

*Remark 5 (the threshold itself).* At $\nu=\sqrt3/2$ the $1s$ function lies in the domain of $H^*_{\min}$ by Lemma 7, hence in the domain of the unique self-adjoint extension, and it has $\langle p^2\rangle=\infty$. The operator is still fixed uniquely, while its domain contains functions without a square-integrable gradient.

*Remark 6 (the failure in closed form).* For $\gamma<\tfrac12$ both functions $u_s$ of Lemma 1 are normalizable, so both are eigenfunctions of $H^*_{\min}$, at $\pm\gamma c^2$. A symmetric operator would make them orthogonal. Instead $1+q_\gamma q_{-\gamma}=1+(1-\gamma^2)/\nu^2=2$, and the overlap is $2\int e^{-2Zr}dr=1/Z$. The squared norms are $2\Gamma(1+2s)/[(1+s)(2Z)^{1+2s}]$, with product $4\Gamma(1+2\gamma)\Gamma(1-2\gamma)/[\nu^2(2Z)^2]$. The reflection formula $\Gamma(1+y)\Gamma(1-y)=\pi y/\sin\pi y$ gives the normalized overlap

$$S=\nu\sqrt{\frac{\sin2\pi\gamma}{2\pi\gamma}}, \tag{8}$$

which rises from zero at $\gamma=\tfrac12$, where the norm of $u_{-\gamma}$ diverges.

*Proof of (d).* Let $\gamma<\tfrac12$ and let $u_1,u_2$ be square-integrable solutions at $E_1,E_2$, with $u_j=A_ju_++B_ju_-$. In $W[u_1,u_2]$ at small $r$ the leading $r^{\pm2\gamma}$ terms vanish because $W[v,v]=0$, the corrections are at most of order $r^{1-2\gamma}\to0$, and $W[v_+,v_-]=-2\gamma/\nu$. Integrating (5) from $0$ to $\infty$,

$$\frac{2\gamma}\nu\,(A_1B_2-B_1A_2)=\frac{E_1-E_2}c\int_0^\infty(P_1P_2+Q_1Q_2)\,dr. \tag{9}$$

The pair of Remark 6 checks this: the left side is $2\gamma/\nu$ and the right side is $2\gamma c^2/(cZ)=2\gamma/\nu$.

Let $h$ be the restriction of $H_{\min}$ to one channel and $\omega(u_1,u_2)=\langle u_1,h^*u_2\rangle-\langle h^*u_1,u_2\rangle$. It vanishes whenever one argument is in the domain of $\bar h$, by the definition of the adjoint. On eigenfunctions, (9) applied to $u_1^*$ gives

$$\omega(u_1,u_2)=(E_2-E_1^*)\langle u_1,u_2\rangle=-\frac{2\gamma c}\nu\,(A_1^*B_2-B_1^*A_2).$$

By Lemma 6 the domain of $h^*$ is that of $\bar h$ plus the span of $k_+$ and $k_-=k_+^*$. The vectors $(A_+,B_+)$ and $(A_+^*,B_+^*)$ are independent, because $\omega(k_+,k_+)=2ic^2\|k_+\|^2\ne0$. So $(A,B)\in\mathbb C^2$ are coordinates on the extra directions; for an eigenfunction at any other energy they agree with its small-$r$ coefficients, since both give the same $\omega$ with $k_+$ and $k_-$. A restriction of $h^*$ to a subspace $L\subset\mathbb C^2$ has as its adjoint the restriction to the vectors that are $\omega$-orthogonal to $L$. The form is nondegenerate, so the two dimensions add to $2$, and self-adjointness needs a line with $\omega=0$ on it, that is $A^*B$ real. This is the stated family.

Now take real energies and real solutions. Divide (9) by $A_1A_2$ and let $E_1\to E_2$:

$$\frac d{dE}\frac BA=-\frac{\nu\,\|u\|^2}{2\gamma c\,A^2}<0. \tag{10}$$

For $\kappa=-1$ the last factor of (7) is $(\theta-1+\gamma)/(1+\gamma-\theta)$, and for $E\le\gamma c^2$ all four gamma functions have positive arguments, since $1-\gamma-\eta\ge1-2\gamma>0$. By Remark 4, $B/A$ is zero at $\gamma c^2$, positive on $(-\gamma c^2,\gamma c^2)$, infinite at $-\gamma c^2$ and negative below. With (10), each value $\ell^{2\gamma}>0$ is taken exactly once on that interval and never below it. Finally, if $B\ne0$ then $|u|^2/r\ge C^2r^{-2\gamma-1}$ by Lemma 3, which is not integrable, while $r^{2\gamma-1}$ is. $\square$

The ratio $B/A$ has the dimension of a length to the power $2\gamma$. Every extension other than $B=0$ and $A=0$ therefore brings in a length $|B/A|^{1/(2\gamma)}$, whose ratio to the Compton length $1/c$ is a number that $H$ does not fix. Boundary conditions that mix the four channels also exist and are not treated here. For $\nu>1$ the exponent $\gamma$ is imaginary, both solutions oscillate with the same modulus, and the selection by $\langle r^{-1}\rangle$ no longer distinguishes them.

## A nucleus of small radius

The following is a leading-order matching argument for $cR\ll1$, not a theorem with controlled remainders. Replace the point by a uniformly charged sphere, $V=-Z\chi(y)/R$ with $y=r/R$ and $\chi=(3-y^2)/2$ for $y<1$. The potential is bounded, so the solution regular at the origin is unique. For $\kappa=-1$, equation (1) in the variable $y$ has energy and mass terms of order $cR$; dropping them leaves $yP_y=P+\nu y\chi Q$ and $yQ_y=-Q-\nu y\chi P$. The ratio $q=Q/P$ starts at $0$ and obeys $yq_y=-2q-\nu y\chi(1+q^2)$. Let $q_\pm=(\pm\gamma-1)/\nu$ be the roots of $\nu q^2+2q+\nu$. Since $y\chi\le1$ on $[0,1]$,

$$y\,q_y\ge-\nu(q-q_-)(q-q_+).$$

The equation keeps $q\le0$, because $q_y<0$ wherever $q=0$ and $y>0$. The positive quantity $q-q_+$ then has a logarithmic derivative bounded below on any interval $[y_0,1]$ and cannot reach zero, so $q(1)>q_+$. Outside, $u\simeq Ar^\gamma v_++Br^{-\gamma}v_-$, and continuity of $Q/P$ at $R$ with $b=(B/A)R^{-2\gamma}$ reads $(q_++bq_-)/(1+b)=q(1)$. Thus

$$\frac BA=b\,R^{2\gamma},\qquad b=\frac{q_+-q(1)}{q(1)-q_-}<0 ,$$

with $b$ independent of $R$ at this order. For $\gamma<\tfrac12$ the shrinking nucleus selects $B=0$, and (10) gives an upward shift $E-\gamma c^2\simeq2\gamma cA^2|b|R^{2\gamma}/(\nu\|u\|^2)$.

For $\langle r^{-2}\rangle$, three contributions scale as $R^{2\gamma-1}$: the interior, $R^{2\gamma}\cdot R\cdot R^{-2}$; the cross term, $R^{2\gamma}\int_Rr^{-2}dr$; and the square of the irregular part, $R^{4\gamma}\int_Rr^{-2\gamma-2}dr$. The regular part, integrated by parts for $\gamma\neq\tfrac12$, is

$$\mathcal N^2\!\int_R^\infty\! r^{2\gamma-2}e^{-2Zr}dr=\mathcal N^2\Big[\frac{R^{2\gamma-1}e^{-2ZR}}{1-2\gamma}+\frac{2Z}{2\gamma-1}\int_R^\infty\! r^{2\gamma-1}e^{-2Zr}dr\Big].$$

The last integral is $\Gamma(2\gamma)/(2Z)^{2\gamma}+O(R^{2\gamma})$, so the second term tends to $(2Z)^2/[2\gamma(2\gamma-1)]$ on either side of the threshold. Therefore

$$\langle r^{-2}\rangle_R\simeq C\,R^{2\gamma-1}+\frac{2Z^2}{\gamma(2\gamma-1)}. \tag{11}$$

For $\gamma>\tfrac12$ the first term vanishes as $R\to0$, slowly when $2\gamma-1$ is small. For $\gamma<\tfrac12$ it diverges, and the negative value of the formula is only the constant left beside it. The normalization changes by a relative amount $R^{2\gamma}$, which adds a term $R^{4\gamma-1}$; it vanishes in the limit only for $\gamma>\tfrac14$. At $\gamma=\tfrac12$, $\mathcal N^2=4Z_c^2$ and $\int_Rr^{-1}e^{-2Zr}dr=\ln(1/R)+O(1)$, so $\langle r^{-2}\rangle_R=4Z_c^2\ln(1/R)+O(1)$.

## Worked example

The numerical check, with its output, supplies the numbers. The constants are $\alpha=0.00729735$, $mc^2=510\,999$ eV, $a_0=0.529177$ Å and $\hbar/mc=3.86159\times10^{-3}$ Å. The level of theory is the one-electron Dirac–Coulomb equation without recoil or radiative corrections. Figures beyond the fourth are kept for intermediate steps and for comparing computations within this model; they do not express physical accuracy.

### A model charge well below the threshold, $Z=76$

For $Z=76$, $\nu=76\times0.00729735=0.554599$, $\nu^2=0.30758$, $\gamma=0.832118$ and $2\gamma-1=0.664236$. The binding energy is $(1-\gamma)mc^2=0.167882\times510\,999=8.579\times10^4$ eV. The product $\gamma(2\gamma-1)=0.55272$ has the inverse $1.8092$, and $2Z^2=11\,552$, so

$$\langle r^{-2}\rangle=11\,552\times1.8092\;a_0^{-2}=2.090\times10^4\,a_0^{-2}=7.464\times10^4\ \text{Å}^{-2},$$

against the Schrödinger value $4.125\times10^4$ Å$^{-2}$. The series of Remark 2 gives $1+0.4614+0.2010=1.6624$, which is 8% below the exact ratio. From (3), $\langle p^2\rangle/\hbar^2=2.0626\times10^4+0.30758\times7.4636\times10^4=4.358\times10^4$ Å$^{-2}$. The mean potential is $-1.889\times10^5$ eV and its root-mean-square is $2.990\times10^5$ eV; their ratio $1.583$ agrees with $\sqrt{1.664236/0.664236}$.

The program tests (3), the energy, $\langle r^{-1}\rangle$ and the hyperfine integral by a route that never uses $\gamma$: it shoots on (1) with a sphere of vanishing radius and integrates the moments along the solution, taking $\langle p^2\rangle$ from the gradient. For $Z=76$ and $R=10^{-18}$ Å both routes give $7.463590\times10^4$ Å$^{-2}$. For $Z=110$ the slow decay in (11) calls for a far smaller sphere; at $R=10^{-43}$ Å shooting gives $7.518291\times10^5$ and the formula $7.518292\times10^5$ Å$^{-2}$. The charges 20 and 100 are tested in the same way.

With a round model radius $R=7\times10^{-5}$ Å, roughly the size of a heavy nucleus, the moment is $7.203\times10^4$ Å$^{-2}$, 3.5% below the point value, while the level rises by 36.5 eV, 0.04% of the binding energy.

### A model charge just below the threshold, $Z=118$

Here $\gamma=0.508457$ and $2\gamma-1=0.016913$, so $1/[\gamma(2\gamma-1)]=116.3$ and $\langle r^{-2}\rangle=1.156\times10^7$ Å$^{-2}=3.238\times10^6\,a_0^{-2}$. The binding energy $2.512\times10^5$ eV and $\langle r^{-1}\rangle=438.6$ Å$^{-1}$ depend on $\gamma$ without the pole and stay moderate. The pole formula (4) gives $1.176\times10^7$ Å$^{-2}$, 1.7% above the exact value, as Remark 2 predicts: $\tfrac32\times0.6767/118.68+0.00846=0.0170$.

The same sphere reduces the moment to $6.14\times10^5$ Å$^{-2}$, or $6.18$ times the Schrödinger value instead of $116$, a loss of 94.7%. The point-nucleus integrand shows why. The share of $\langle r^{-2}\rangle$ from $r<R$ is, for $ZR\ll1$, $\mathcal N^2R^{2\gamma-1}/(2\gamma-1)$ divided by (3), which is $(2ZR)^{2\gamma-1}/\Gamma(2\gamma)$. With $2ZR/a_0=236\times7\times10^{-5}/0.529177=0.0312$ the power is $0.0312^{0.016913}=0.943$, and $\Gamma(1.017)$ is about one per cent below 1. Some 95% of the point value thus comes from distances smaller than $R$, where the sphere removes the singularity. For a nucleus of this size the pole at $Z_c$ is absent: at $Z=130$ the same sphere gives the finite ratio $11.57$.

### The deficiency equation

The program integrates the decaying solution at $E=imc^2$ inward, tests it against the Tricomi form and against (6), and compares the norm in the decade $10^{-12}$ to $10^{-11}$ with that in $10^{-11}$ to $10^{-10}$, in units of $\hbar/mc$. A density $r^{-2\gamma}$ gives the ratio $10^{2\gamma-1}$. The results, equal for $\kappa=\pm1$, are $4.6157$ for $Z=76$, $1.0000$ at $Z_c$ and $0.4292$ for $Z=130$. The decades form a geometric series that diverges, diverges logarithmically in $r$, and converges, in that order. For $\int|u|^2r^{-1}dr$ the ratios are $46.16$, $10.00$ and $4.292$, all above one, so this solution has no finite $\langle r^{-1}\rangle$ in any of the three cases.

### A model charge above the threshold, $Z=130$

Now $\nu=0.948656$, $\gamma=0.316310$ and $2\gamma-1=-0.367380$. The two states of Lemma 1 lie at $\pm1.616\times10^5$ eV. In (8), $2\pi\gamma=1.9874$, $\sin2\pi\gamma=0.9145$, the root of their quotient $0.4601$ is $0.6783$, and $S=0.948656\times0.6783=0.6435$, which the program tests by quadrature. It tests (7) by matching the inward solution to the two power series of Lemma 3 at four energies for each sign of $\kappa$, and it tests that $B$ vanishes at $\gamma c^2$ and $A$ at $-\gamma c^2$. The extension with $\ell=10^{-3}$ Å has its lowest level at $-4.844\times10^4$ eV, and the level passes through $E=0$ at $\ell=4.454\times10^{-4}$ Å. Without a boundary condition the point-nucleus Hamiltonian at this charge does not determine the lowest level of the channel.

The shrinking sphere gives shifts $E-\gamma mc^2$ of $64.288$ eV at $R=10^{-8}$ Å and $3.491$ eV at $10^{-10}$ Å, positive as derived. The exponent is $\ln(64.288/3.491)/\ln100=0.6326$, equal to $2\gamma$. Carried to $R=7\times10^{-5}$ Å, the power law gives $64.288\times7000^{0.63262}=1.740\times10^4$ eV, 3% above the computed $1.683\times10^4$ eV; the power law is only the leading term for small $R$. The moment is $9.568311\times10^9$, $5.195570\times10^{10}$ and $2.820978\times10^{11}$ Å$^{-2}$ at $R=10^{-14}$, $10^{-16}$ and $10^{-18}$ Å. Differences remove the constant in (11), and their ratio $23.0142/4.23874=5.4295$ corresponds to the exponent $-\ln5.4295/\ln100=-0.3674=2\gamma-1$. Removing the power term from the first two values leaves $-1.0393\times10^6$ Å$^{-2}$, against $-1.0387\times10^6$ Å$^{-2}$ from the continued formula. The difference is 0.06% of the latter, within the 1% that the test allows for the $R^{4\gamma-1}$ term, whose size is not isolated. At $Z_c$ the slope of the moment against $\ln(1/R)$, taken between $10^{-10}$ and $10^{-12}$ Å, is $2.01182\times10^5$ Å$^{-2}$, equal to $4Z_c^2/a_0^2$ in all printed figures.

## Computed results

```
alpha = 0.0072973526, mc^2 = 510998.95 eV, a0 = 0.5291772 A, hbar/mc = 3.861593e-03 A
critical nu = 0.866025, critical Z = 118.6767
Z=20, R=1e-15 A: <1/r^2> shooting 2.950969e+03, formula 2.950969e+03 A^-2
Z=76, R=1e-18 A: <1/r^2> shooting 7.463590e+04, formula 7.463590e+04 A^-2
Z=100, R=1e-28 A: <1/r^2> shooting 2.842717e+05, formula 2.842717e+05 A^-2
Z=110, R=1e-43 A: <1/r^2> shooting 7.518291e+05, formula 7.518292e+05 A^-2
E=i mc^2, Z=76, kappa=-1: decade ratio of norm 4.61568, of <1/r> 46.1568
E=i mc^2, Z=76, kappa=+1: decade ratio of norm 4.61568, of <1/r> 46.1568
E=i mc^2, Z=Zc, kappa=-1: decade ratio of norm 1.00000, of <1/r> 10.0000
E=i mc^2, Z=Zc, kappa=+1: decade ratio of norm 1.00000, of <1/r> 10.0000
E=i mc^2, Z=130, kappa=-1: decade ratio of norm 0.42916, of <1/r> 4.2916
E=i mc^2, Z=130, kappa=+1: decade ratio of norm 0.42916, of <1/r> 4.2916
Z=130: nu = 0.948656, gamma = 0.316310, 2gamma = 0.632620, 2gamma-1 = -0.367380
Z=130: E(B=0) = 161634.2 eV, E(A=0) = -161634.2 eV (rest energy included)
Z=130: normalized overlap of these two states = 0.643492
Z=130: extension l = 1e-03 A has lowest level E = -48435.2 eV
Z=130: extension with E = 0 has l = 4.45355e-04 A
Z=130: E-gamma mc^2 = 64.288 eV (R=1e-8 A), 3.491 eV (R=1e-10 A)
Z=130: exponent of energy shift in R = 0.6326
Z=130: <1/r^2> = 9.568311e+09 A^-2 at R = 1e-14 A
Z=130: <1/r^2> = 5.195570e+10 A^-2 at R = 1e-16 A
Z=130: <1/r^2> = 2.820978e+11 A^-2 at R = 1e-18 A
Z=130: exponent of <1/r^2> in R = -0.36738
Z=130: finite part -1.0393e+06 A^-2, continued formula -1.0387e+06 A^-2
Z=Zc: d<1/r^2>/d ln(1/R) = 2.01182e+05 A^-2, 4Zc^2/a0^2 = 2.01182e+05 A^-2
Z=76 point: nu = 0.554599, gamma = 0.832118, 2gamma-1 = 0.664236
Z=76 point: binding = 85787.6 eV, <1/r> = 172.595 A^-1
Z=76 point: <1/r^2> = 7.46359e+04 A^-2 = 2.09002e+04 a0^-2
Z=76 point: Schroedinger 2Z^2 = 4.12529e+04 A^-2, ratio = 1.80923
Z=76 point: ratio from series to nu^4 = 1.66241
Z=76 point: <p^2>/hbar^2 = 4.35830e+04 A^-2, Z^2/a0^2 = 2.06265e+04 A^-2
Z=76 point: <V> = -188883.1 eV, rms V = 298978.0 eV
Z=118 point: nu = 0.861088, gamma = 0.508457, 2gamma-1 = 0.016913
Z=118 point: binding = 251178.1 eV, <1/r> = 438.558 A^-1
Z=118 point: <1/r^2> = 1.15641e+07 A^-2 = 3.23827e+06 a0^-2
Z=118 point: Schroedinger 2Z^2 = 9.94470e+04 A^-2, ratio = 116.28373
Z=118 point: ratio from series to nu^4 = 3.28049
Z=118 point: <p^2>/hbar^2 = 8.62416e+06 A^-2, Z^2/a0^2 = 4.97235e+04 A^-2
Z=118 point: <V> = -745179.3 eV, rms V = 5778154.6 eV
Z=118: pole approximation of <1/r^2> = 1.17615e+07 A^-2
Z=76 sphere R=7e-05 A: binding = 85751.1 eV, <1/r^2> = 7.20296e+04 A^-2
Z=76 sphere: <1/r^2>/(2Z^2/a0^2) = 1.7460, E-gamma mc^2 = 36.5 eV
Z=118 sphere R=7e-05 A: binding = 248066.9 eV, <1/r^2> = 6.14206e+05 A^-2
Z=118 sphere: <1/r^2>/(2Z^2/a0^2) = 6.1762, E-gamma mc^2 = 3111.3 eV
Z=130 sphere R=7e-05 A: binding = 332531.1 eV, <1/r^2> = 1.39634e+06 A^-2
Z=130 sphere: <1/r^2>/(2Z^2/a0^2) = 11.5685, E-gamma mc^2 = 16833.7 eV
```
